# Field-driven polarization rotation from [111] to [001] at fixed magnitude: verification in Python

```python
# Result under test: for polarization of fixed magnitude P and direction n,
#   f = -K P^4 (n1^2 n2^2 + n2^2 n3^2 + n3^2 n1^2) - E P n3,  K > 0,
# the rotation from [111] to [001] is completed at E = 2 K P^3.
# Reduced units: energy in K P^4, field e = E/(K P^3), c = n3 = cos(theta).
# ell is the strength of an added term -ell n1^2 n2^2 n3^2 (units K P^4).
# chi is the radial susceptibility of a polarization of variable magnitude.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as boltzmann
from scipy.optimize import brentq, minimize, minimize_scalar


def pair_sum(x, y, z):
    return x*x*y*y + y*y*z*z + z*z*x*x


def energy(vector, field, ell=0.0):
    """Reduced energy of the direction of vector (its length is irrelevant)."""
    x, y, z = vector
    r2 = x*x + y*y + z*z
    work = (field[0]*x + field[1]*y + field[2]*z) / r2**0.5
    return -pair_sum(x, y, z)/r2**2 - ell*x*x*y*y*z*z/r2**3 - work


polar, azimuth = np.meshgrid(np.linspace(0, np.pi, 181),
                             np.linspace(0, 2*np.pi, 48, endpoint=False))
sphere = (np.sin(polar)*np.cos(azimuth), np.sin(polar)*np.sin(azimuth),
          np.cos(polar))


def equilibrium(field, ell=0.0):
    """Lowest-energy direction over the whole sphere: grid, then refinement."""
    best = np.argmin(energy(sphere, field, ell))
    start = np.array([component.flat[best] for component in sphere])
    found = minimize(energy, start, args=(field, ell), method="BFGS",
                     jac="3-point", options={"gtol": 1e-9})
    return found.x / np.linalg.norm(found.x)


def relax(start, e, ell=0.0, steps=6000, dt=0.05, h=1e-5):
    """Overdamped motion down the energy slope; returns the final n3."""
    v = np.array(start, float)
    v /= np.linalg.norm(v)
    field = (0.0, 0.0, e)
    for _ in range(steps):
        x, y, z = v.tolist()
        slope = np.array([
            energy((x+h, y, z), field, ell) - energy((x-h, y, z), field, ell),
            energy((x, y+h, z), field, ell) - energy((x, y-h, z), field, ell),
            energy((x, y, z+h), field, ell) - energy((x, y, z-h), field, ell)])
        v = v - dt*slope/(2*h)
        v /= np.linalg.norm(v)
    return v[2]


def c_formula(e):
    """Derived equilibrium law: e = 3 c^3 - c up to e = 2, then c = 1."""
    if e >= 2:
        return 1.0
    return brentq(lambda c: 3*c**3 - c - e, 1/3, 1.0, xtol=1e-14)


# ---- equilibrium law against minimization over the whole sphere
largest_difference = 0.0
for e in (0.05, 0.3, 1.0, 1.7, 1.95, 2.05, 2.5):
    n = equilibrium((0, 0, e))
    largest_difference = max(largest_difference, abs(n[2] - c_formula(e)))
    assert abs(abs(n[0]) - abs(n[1])) < 1e-4
assert largest_difference < 1e-5
theta_near = np.arccos(equilibrium((0, 0, 1.99))[2])
assert abs(theta_near/np.sqrt(0.01/4) - 1) < 0.02

# ---- global minimum at threshold: factorized energy difference
c_sym = sp.symbols("c", real=True)
side = sp.sqrt((1 - c_sym**2)/2)
difference = -pair_sum(side, side, c_sym) - 2*c_sym + 2
factored = (1 - c_sym)**2*(3*c_sym**2 + 6*c_sym + 7)/4
assert sp.expand(difference - factored) == 0

# ---- electrical work against the anisotropy energy difference
nodes, weights = np.polynomial.legendre.leggauss(12)
area = sum(w*equilibrium((0, 0, 1 + t))[2] for t, w in zip(nodes, weights))
work_reduced = 2.0 - area
root3 = 1/np.sqrt(3)
anisotropy_step = pair_sum(root3, root3, root3) - pair_sum(0, 0, 1)
assert abs(work_reduced - anisotropy_step) < 1e-5

# ---- reversal of a variant that starts with n3 < 0
c_held = relax((1, 1.02, -1), 2/9 - 0.001)
c_landed = relax((1, 1.02, -1), 2/9 + 0.001)
assert c_held < -1/3 and abs(c_landed - 2/3) < 2e-3

# ---- sixth-order term: continuous end only for ell < 4
at_threshold = (0, 0, 2.0)
assert np.min(energy(sphere, at_threshold, 3.5)) > -2 - 1e-12
assert np.min(energy(sphere, at_threshold, 4.5)) < -2 - 1e-5


# ---- variable magnitude: at the threshold the tetragonal state is a local
# minimum only for chi K p^2 < 2/9 (necessary for a continuous end, not sufficient)
def reduced_soft(u, chi):
    c = 1 - u
    s = np.sqrt((1 - c*c)/2)
    g = pair_sum(s, s, c)
    return minimize_scalar(
        lambda p: -p**4*g + (p - 1 + 2*chi)**2/(2*chi) - 2*p*c,
        bounds=(0.9, 1.1), method="bounded", options={"xatol": 1e-10}).fun


assert reduced_soft(0.002, 0.18) > reduced_soft(0.0, 0.18)
assert reduced_soft(0.002, 0.26) < reduced_soft(0.0, 0.26)

# ---- worked example, SI inside the program
P = 0.40                     # C/m2, rough
K = 1.5e7                    # V m5/C3, round value
temperature = 300.0          # K
chi_long = 600.0             # rough susceptibility along [111]
chi_001_real = 5000.0        # rough zero-field susceptibility along [001]
breakdown = 1.0e7            # V/m, rough
tilt_deg = 1.0               # misalignment of the field
kv_cm = 1e-5                 # V/m to kV/cm
field_unit = K*P**3
energy_unit = K*P**4
threshold = 2*K*P**3


def pole_curvature(E, phi, h=1e-3):
    def density(t):
        x, y, z = np.sin(t)*np.cos(phi), np.sin(t)*np.sin(phi), np.cos(t)
        return -K*P**4*pair_sum(x, y, z) - E*P*z
    return (density(h) - 2*density(0.0) + density(-h))/h**2


limits = [brentq(pole_curvature, 0.0, 1e7, args=(phi,))
          for phi in (0.0, 0.4, np.pi/4)]
assert max(abs(E/threshold - 1) for E in limits) < 1e-5


def slope_formula(c):
    return 1/(K*P**2*(9*c*c - 1))


def slope_numeric(e, de):
    upper, lower = (equilibrium((0, 0, x))[2] for x in (e + de, e - de))
    return P*(upper - lower)/(2*de*field_unit)


assert abs(slope_numeric(1.0, 0.01)/slope_formula(c_formula(1.0)) - 1) < 1e-3
chi_start = slope_formula(root3)/epsilon_0
chi_end = slope_formula(1.0)/epsilon_0

# magnitude change: zero-field magnitude is set to P, radial response to chi_long
chi_long_red = epsilon_0*chi_long*K*P**2
chi_red = 1/(1/chi_long_red + 4)
rest = 1 - 4*chi_red/3
e_soft = brentq(lambda e: e - 2*(rest + chi_red*e)**3, 1.5, 3.0)
p_soft = rest + chi_red*e_soft


def soft_state(e, start):
    def density(v):
        r = np.sqrt(v @ v)
        return -pair_sum(*v) + (r - rest)**2/(2*chi_red) - e*v[2]
    return minimize(density, start, method="BFGS", jac="3-point",
                    options={"gtol": 1e-8}).x


assert abs(np.linalg.norm(soft_state(0.0, [0.5, 0.5, 0.6])) - 1) < 1e-5
below = soft_state(0.98*e_soft, [0.2, 0.2, 0.95])
above = soft_state(1.02*e_soft, [0.2, 0.2, 0.95])
assert np.hypot(below[0], below[1]) > 0.05
assert np.hypot(above[0], above[1]) < 1e-3
soft_margin = chi_red*p_soft**2
assert soft_margin < 2/9

# tilted field at the threshold strength
tilt = np.radians(tilt_deg)
tilted = (2*np.sin(tilt)/np.sqrt(2), 2*np.sin(tilt)/np.sqrt(2), 2*np.cos(tilt))
residual = np.arccos(equilibrium(tilted)[2])
residual_estimate = (tilt/2)**(1/3)
assert abs(residual/residual_estimate - 1) < 0.03

# thermal size scale from the barrier between [111] and [11-1] through [110]
c_path = np.linspace(-root3, root3, 2001)
s_path = np.sqrt((1 - c_path**2)/2)
path_energy = -pair_sum(s_path, s_path, c_path)
barrier = (path_energy.max() - path_energy[0])*energy_unit
assert abs(barrier/(energy_unit/12) - 1) < 1e-9
thermal_edge = (boltzmann*temperature/barrier)**(1/3)

# sixth-order term that brings the [001] susceptibility to the rough real value
# at fixed magnitude (the radial response is left out)
stiffness = 1/(epsilon_0*chi_001_real*K*P**2)
ell_real = 1.5*(stiffness - 2)
response = (equilibrium((0, 0, 0.001), ell_real)[2] - root3)/0.001
assert abs(response*stiffness - 1) < 0.01


def meridian_energy(c, ell):
    s = np.sqrt((1 - c*c)/2)
    return energy((s, s, c), (0, 0, 0), ell)


def holding_field(c, ell, h=1e-5):
    return (meridian_energy(c + h, ell) - meridian_energy(c - h, ell))/(2*h)


equal = minimize_scalar(lambda c: meridian_energy(c, ell_real)/(1 - c),
                        bounds=(0.58, 0.98), method="bounded")
e_equal = -equal.fun
upper = minimize_scalar(lambda c: -holding_field(c, ell_real),
                        bounds=(0.58, 0.99), method="bounded")
e_upper = -upper.fun
assert ell_real > 4 and 2 < e_equal < e_upper
assert equilibrium((0, 0, 0.99*e_equal), ell_real)[2] < 0.95
assert equilibrium((0, 0, 1.01*e_equal), ell_real)[2] > 0.9999
assert relax((1, 1.02, 1), 0.995*e_upper, ell_real) < 0.97
assert relax((1, 1.02, 1), 1.005*e_upper, ell_real) > 0.9999
# the tetragonal state itself survives down to e = 2, whatever ell is
assert relax((0.02, 0.021, 1), 2.05, ell_real) > 0.9999
assert relax((0.02, 0.021, 1), 1.95, ell_real) < 0.97

# ---- printed numbers
print(f"Polarization P (rough input): {100*P:.1f} uC/cm2")
print(f"Anisotropy constant K (input): {K:.3e} V m5/C3")
print(f"Temperature (input): {temperature:.0f} K")
print(f"Field scale K P^3: {field_unit*kv_cm:.3f} kV/cm")
print(f"Energy scale K P^4: {energy_unit*1e-6:.4f} J/cm3")
print(f"Threshold 2 K P^3: {threshold*kv_cm:.3f} kV/cm")
print(f"Threshold from curvature at [001]: {limits[0]*kv_cm:.3f} kV/cm")
print(f"Largest n3 difference, law vs sphere search: {largest_difference:.1e}")
print("Rotation: field, angle from [001], P along [001]")
for E in (0.0, 5e5, 1e6, 1.5e6, 1.8e6, threshold):
    c = c_formula(E/field_unit)
    print(f"  {E*kv_cm:6.2f} kV/cm  {np.degrees(np.arccos(c)):6.2f} deg"
          f"  {100*P*c:6.2f} uC/cm2")
print(f"Work from [111] to [001], integrated: "
      f"{work_reduced*energy_unit*1e-6:.4f} J/cm3")
print(f"Anisotropy energy difference: "
      f"{anisotropy_step*energy_unit*1e-6:.4f} J/cm3")
print(f"Susceptibility along [001] at zero field: {chi_start:.0f}")
print(f"Susceptibility along [001] just below threshold: {chi_end:.0f}")
print(f"Uniform reversal field: {2/9*field_unit*kv_cm:.3f} kV/cm")
print(f"n3 held 0.001 K P^3 below reversal field: {c_held:.4f}")
print(f"n3 reached 0.001 K P^3 above reversal field: {c_landed:.4f}")
print("Neglected effects")
print(f"Longitudinal susceptibility (rough input): {chi_long:.0f}")
print(f"Magnitude change at its threshold: {100*(p_soft - 1):.2f} %")
print(f"Threshold with variable magnitude: {e_soft*field_unit*kv_cm:.3f} kV/cm")
print(f"chi K p^2 (tetragonal minimum at threshold only below {2/9:.4f}): {soft_margin:.4f}")
print(f"Field tilt (input): {tilt_deg:.1f} deg")
print(f"Angle left at threshold by this tilt: {np.degrees(residual):.2f} deg")
print(f"Same angle from cube-root law: {np.degrees(residual_estimate):.2f} deg")
print(f"Barrier through [110]: {barrier*1e-6:.4f} J/cm3")
print(f"Cube edge with barrier equal to kT: {thermal_edge*1e9:.2f} nm")
print(f"Threshold change if P falls 5 % at fixed K: {100*(0.95**3 - 1):.1f} %")
print(f"Breakdown field (rough input): {breakdown*kv_cm:.0f} kV/cm")
print(f"Threshold over breakdown field: {threshold/breakdown:.3f}")
print(f"Largest L for a continuous end: {4*energy_unit*1e-6:.3f} J/cm3")
print(f"Real [001] susceptibility (rough input): {chi_001_real:.0f}")
print(f"L needed for that value at fixed magnitude: {ell_real*energy_unit*1e-6:.3f} J/cm3")
print(f"L needed in units of K P^4: {ell_real:.2f}")
print(f"Equal-energy field with this L: {e_equal*field_unit*kv_cm:.2f} kV/cm")
print(f"n3 before the jump at that field: {equal.x:.3f}")
print(f"Upper limit of tilted state: {e_upper*field_unit*kv_cm:.2f} kV/cm")
print("finished without a failed check")
```

Printed output:

```
Polarization P (rough input): 40.0 uC/cm2
Anisotropy constant K (input): 1.500e+07 V m5/C3
Temperature (input): 300 K
Field scale K P^3: 9.600 kV/cm
Energy scale K P^4: 0.3840 J/cm3
Threshold 2 K P^3: 19.200 kV/cm
Threshold from curvature at [001]: 19.200 kV/cm
Largest n3 difference, law vs sphere search: 1.5e-10
Rotation: field, angle from [001], P along [001]
    0.00 kV/cm   54.74 deg   23.09 uC/cm2
    5.00 kV/cm   41.30 deg   30.05 uC/cm2
   10.00 kV/cm   30.81 deg   34.35 uC/cm2
   15.00 kV/cm   19.69 deg   37.66 uC/cm2
   18.00 kV/cm   10.23 deg   39.36 uC/cm2
   19.20 kV/cm    0.00 deg   40.00 uC/cm2
Work from [111] to [001], integrated: 0.1280 J/cm3
Anisotropy energy difference: 0.1280 J/cm3
Susceptibility along [001] at zero field: 23529
Susceptibility along [001] just below threshold: 5882
Uniform reversal field: 2.133 kV/cm
n3 held 0.001 K P^3 below reversal field: -0.3514
n3 reached 0.001 K P^3 above reversal field: 0.6670
Neglected effects
Longitudinal susceptibility (rough input): 600
Magnitude change at its threshold: 0.87 %
Threshold with variable magnitude: 19.707 kV/cm
chi K p^2 (tetragonal minimum at threshold only below 0.2222): 0.0123
Field tilt (input): 1.0 deg
Angle left at threshold by this tilt: 11.86 deg
Same angle from cube-root law: 11.80 deg
Barrier through [110]: 0.0320 J/cm3
Cube edge with barrier equal to kT: 5.06 nm
Threshold change if P falls 5 % at fixed K: -14.3 %
Breakdown field (rough input): 100 kV/cm
Threshold over breakdown field: 0.192
Largest L for a continuous end: 1.536 J/cm3
Real [001] susceptibility (rough input): 5000
L needed for that value at fixed magnitude: 4.269 J/cm3
L needed in units of K P^4: 11.12
Equal-energy field with this L: 23.97 kV/cm
n3 before the jump at that field: 0.844
Upper limit of tilted state: 25.40 kV/cm
finished without a failed check
```
